# Mixed-reference spin-flip response: restored partners and the incomplete closed-to-virtual class: verification in Python

```python
# Mixed-reference spin-flip (MRSF) space from the Ms=+1 and Ms=-1 triplet determinants,
# Tamm-Dancoff, wave-function limit. Orbitals: closed C (i,j), open O (x,y), virtual V (a,b).
# d = q+_beta p_alpha |Phi+>,  dbar = U d = -q+_alpha p_beta |Phi->,  U = exp(-i pi Sy).
# Under test: U=(-1)^S at Ms=0; CO and OV become spin complete, OO is duplicated, CV has 2 of 6
# determinants; (d-dbar) of CV is a pure triplet, (d+dbar) is 2/3 singlet + 1/3 quintet;
# <S^2>=2*w_CV for even roots; sector matrices follow from A and the coupling K=<d|H|dbar>;
# E_even=E_odd=E_Q+kappa, E_S=E_Q+1.5*kappa, kappa = sum of exchange integrals (i,a)x(x,y).
# Reference side: explicit H, S^2, U matrices over all Ms=0 determinants. Hartree units.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, symm
from pyscf.fci import direct_spin1, cistring
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
r2 = np.sqrt(2.0)
TOL = 1e-9

def act(ops, st):
    # ops: list of (spin orbital, create?) written left to right, acting right to left
    for k, create in reversed(ops):
        new = {}
        for det, c in st.items():
            if bool(det >> k & 1) != create:
                new[det ^ (1 << k)] = c * (-1) ** bin(det & ((1 << k) - 1)).count('1')
        st = new
    return st

def add(states, f=1.0):
    out = {}
    for st in states:
        for k, c in st.items():
            out[k] = out.get(k, 0.0) + f * c
    return {k: c for k, c in out.items() if abs(c) > 1e-14}

def close(a, b, tol=TOL):
    return np.allclose(a, b, rtol=0, atol=tol)

def analyse(h, eri, nc, nv):
    n = nc + 2 + nv; ne = nc + 1; x, y = nc, nc + 1
    C, O, V = list(range(nc)), [x, y], list(range(nc + 2, n))
    strs = [int(s) for s in cistring.make_strings(range(n), ne)]
    dets = [sa | (sb << n) for sa in strs for sb in strs]
    pos = {d: k for k, d in enumerate(dets)}; dim = len(dets)
    def vec(st):
        v = np.zeros(dim)
        for k, c in st.items():
            v[pos[k]] = c
        return v
    h2 = direct_spin1.absorb_h1e(h, eri, n, (ne, ne), 0.5)
    H = np.array([direct_spin1.contract_2e(h2, e.reshape(len(strs), -1), n, (ne, ne)).ravel()
                  for e in np.eye(dim)])
    lower = lambda st: add([act([(n + p, True), (p, False)], st) for p in range(n)])
    rows = {}; Sm = np.zeros((dim, dim)); U = np.zeros((dim, dim))
    for k, d in enumerate(dets):
        for t, c in lower({d: 1.0}).items():
            Sm[rows.setdefault(t, len(rows)), k] = c
        occ = [m for m in range(2 * n) if d >> m & 1]
        U[:, k] = (-1) ** ne * vec(act([((m + n) % (2 * n), True) for m in occ], {0: 1.0}))
    S2 = Sm.T @ Sm
    assert close(H @ S2, S2 @ H, 1e-8) and close(H @ U, U @ H)
    lam, W = np.linalg.eigh(S2)
    spin = np.rint((-1 + np.sqrt(1 + 4 * np.abs(lam))) / 2)
    assert close(lam, spin * (spin + 1), 1e-8) and close(U, (W * (-1.0) ** spin) @ W.T, 1e-8)
    ops = [(x, True), (y, True)]
    for i in C:
        ops += [(i, True), (n + i, True)]
    plus = act(ops, {0: 1.0}); T0s = add([lower(plus)], 1 / r2)
    minus = add([lower(lower(plus))], 0.5); T0 = vec(T0s)
    assert len(minus) == 1
    refp, refm = list(plus)[0], list(minus)[0]
    gam = np.array([0.5 * ((refp >> m & 1) + (refm >> m & 1)) for m in range(2 * n)])
    exc = [(p, q) for p in C + O for q in O + V]
    cls = [('C' if p in C else 'O') + ('O' if q in O else 'V') for p, q in exc]
    D = np.array([vec(act([(n + q, True), (p, False)], plus)) for p, q in exc]).T
    Db = np.array([-vec(act([(q, True), (n + p, False)], minus)) for p, q in exc]).T
    assert close(Db, U @ D)
    J = sum(eri[:, :, k, k] for k in C + O + C)
    Fa = h + J - sum(eri[:, k, k, :] for k in C + O)
    Fb = h + J - sum(eri[:, k, k, :] for k in C)
    E0 = 0.5 * sum((h + Fa)[k, k] for k in C + O) + 0.5 * sum((h + Fb)[k, k] for k in C)
    assert abs(E0 - T0 @ H @ T0) < TOL
    H = H - E0 * np.eye(dim)
    A = np.array([[(p == r) * Fb[q, s] - (q == s) * Fa[p, r] - eri[p, r, q, s]
                   for r, s in exc] for p, q in exc])
    assert close(A, D.T @ H @ D) and close(A, Db.T @ H @ Db)
    sg = {x: 1, y: -1}; ot = {x: y, y: x}
    def kel(m, k):
        (p, q), (r, s) = exc[m], exc[k]; t = cls[m] + cls[k]
        if t == 'OVOV':
            return sg[p] * sg[r] * eri[q, ot[r], ot[p], s]
        if t == 'COCO':
            return sg[q] * sg[s] * eri[p, ot[s], ot[q], r]
        if t == 'COOV':
            return (q == ot[r]) * sg[r] * (eri[x, s, y, p] - eri[x, p, y, s])
        if t == 'OVCO':
            return kel(k, m)
        return 0.0
    nn = [m for m in range(len(exc)) if cls[m] != 'OO']
    K = np.array([[kel(m, k) for k in nn] for m in nn])
    assert close(K, D[:, nn].T @ H @ Db[:, nn])
    e = lambda p, q: np.eye(len(exc))[exc.index((p, q))]
    g = {1: np.array([e(x, y), e(y, x), (e(x, x) - e(y, y)) / r2]).T,
         -1: np.array([(e(x, x) + e(y, y)) / r2]).T}
    assert close(D @ g[-1][:, 0], T0)
    res = dict(H=H, S2=S2, D=D, A=A, exc=exc, cls=cls, nn=nn, K=K, E0=E0, dim=dim,
               nonidem=np.sum(gam - gam ** 2))
    for s in (1, -1):
        B = np.hstack([D @ g[s], (D[:, nn] + s * Db[:, nn]) / r2])
        M = np.block([[g[s].T @ A @ g[s], r2 * g[s].T @ A[:, nn]],
                      [r2 * A[nn, :] @ g[s], A[np.ix_(nn, nn)] + s * K]])
        lab = np.array(['OO'] * g[s].shape[1] + [cls[m] for m in nn])
        assert close(B.T @ B, np.eye(len(lab))) and close(U @ B, s * B) and close(M, B.T @ H @ B)
        E, X = np.linalg.eigh(M); P = B @ X
        s2 = np.einsum('ik,ik->k', P, S2 @ P); w = (X[lab == 'CV'] ** 2).sum(0)
        if s == 1:
            assert close(s2, 2 * w) and close(S2 @ B[:, lab != 'CV'], 0)
            leak = np.linalg.norm(S2 @ B - B @ (B.T @ S2 @ B), axis=0)
            assert close(leak, np.sqrt(8) * (lab == 'CV'))
        else:
            assert close(S2 @ B, 2 * B)
            res['t0'] = {c: np.abs(M[0, lab == c]).max(initial=0) for c in ('CO', 'OV', 'CV')}
            assert close(M[0, lab == 'CV'], [Fa[a, i] - Fb[a, i] for i in C for a in V])
        res[s] = dict(B=B, M=M, E=E, X=X, P=P, s2=s2, lab=lab)
    u, sv, _ = np.linalg.svd(np.hstack([D, Db]), full_matrices=False)
    span = u[:, sv > 1e-8]; res['rank'] = span.shape[1]
    assert span.shape[1] == 2 * len(exc) - 4
    assert close(np.linalg.eigvalsh(span.T @ H @ span), np.sort(np.r_[res[1]['E'], res[-1]['E']]))
    low = (1 << n) - 1
    conf = lambda d: ((d & low) & (d >> n), (d & low) ^ (d >> n))
    inD = np.abs(D).sum(1) > 0.5; inU = inD | (np.abs(Db).sum(1) > 0.5); cover = {}
    for m in nn:
        target = conf(dets[np.abs(D[:, m]).argmax()])
        ks = [k for k in range(dim) if conf(dets[k]) == target]
        cover[cls[m]] = (int(inD[ks].sum()), int(inU[ks].sum()), len(ks))
        assert cover[cls[m]] == ((1, 2, 6) if cls[m] == 'CV' else (1, 2, 2))
        if cls[m] == 'CV':
            assert close(np.linalg.eigvalsh(S2[np.ix_(ks, ks)]), [0, 0, 2, 2, 2, 6])
            for k in ks:
                if not inU[k]:
                    d = dets[k]
                    assert bin(d & ~refp).count('1') == 2 and bin(d & ~refm).count('1') == 2
                    assert (d >> x & 1) != (d >> y & 1)
    res['cover'] = cover; res['cv'] = {}; Z = []
    for i in C:
        for a in V:
            m = exc.index((i, a)); ev = (D[:, m] + Db[:, m]) / r2; od = (D[:, m] - Db[:, m]) / r2
            Q = vec(lower(lower(act([(a, True), (n + i, False)], plus)))); Q /= np.linalg.norm(Q)
            S = ev - Q * (Q @ ev); S /= np.linalg.norm(S)
            z = (vec(act([(a, True), (i, False)], T0s))
                 - vec(act([(n + a, True), (n + i, False)], T0s))) / r2
            kap = sum(eri[p, o, o, p] for p in (i, a) for o in O)
            EQ, ES, Ee, Eo = (v @ H @ v for v in (Q, S, ev, od))
            assert close(S2 @ S, 0) and close([(Q @ ev) ** 2, (Q @ z) ** 2], [1 / 3, 2 / 3])
            assert close([Ee - EQ, Eo - EQ, ES - EQ], [kap, kap, 1.5 * kap])
            Z.append(z)
            res['cv'][i, a] = dict(Q=Q, S=S, ev=ev, od=od, kap=kap, En=(EQ, ES, Ee, Eo))
    Bc = np.hstack([res[1]['B']] + [z[:, None] for z in Z])
    assert close(Bc.T @ Bc, np.eye(Bc.shape[1])) and close(S2 @ Bc, Bc @ (Bc.T @ S2 @ Bc))
    res['Bc'] = Bc
    return res

rng = np.random.default_rng(7)
for nc, nv in ((2, 2), (0, 3), (2, 0)):
    n = nc + nv + 2
    h = rng.normal(size=(n, n)); L = rng.normal(size=(12, n, n)); L = L + L.transpose(0, 2, 1)
    r = analyse(0.2 * (h + h.T), 0.02 * np.einsum('lpq,lrs->pqrs', L, L), nc, nv)
    if nc * nv:
        cvb = [r[s]['M'][np.ix_(r[s]['lab'] == 'CV', r[s]['lab'] == 'CV')] for s in (1, -1)]
        assert close(*cvb) and np.ptp(r[1]['s2']) > 0.1 and r['t0']['OV'] > 1e-3

mol = gto.M(atom='Ge 0 0 0', basis='lanl2dz', ecp='lanl2dz', spin=2, symmetry='D2h', verbose=0)
mf = scf.ROHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8
mf.irrep_nelec = {'Ag': (1, 1), 'B3u': (1, 0), 'B2u': (1, 0)}
mf.kernel(); assert mf.converged
order = np.lexsort((np.asarray(mf.mo_energy), -np.asarray(mf.mo_occ)))
Cm = np.asarray(mf.mo_coeff)[:, order]; nmo = Cm.shape[1]
sym = list(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, Cm))
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), Cm, Cm, Cm, Cm, optimize=True)
r = analyse(Cm.T @ mf.get_hcore() @ Cm, eri, 1, nmo - 3)
H, S2, ev, od = r['H'], r['S2'], r[1], r[-1]
assert abs(r['E0'] - mf.e_tot) < 1e-8
assert max(r['t0']['CO'], r['t0']['OV']) < 1e-6 < r['t0']['CV'] and od['E'][0] < -1e-8

def levels(E):
    cuts = [0] + [k for k in range(1, len(E)) if E[k] - E[k - 1] > 1e-6] + [len(E)]
    return [list(range(a, b)) for a, b in zip(cuts, cuts[1:])]
expv = lambda P: np.abs(np.einsum('ik,ik->k', P, S2 @ P))
best = lambda P, v: int(np.abs(P.T @ v).argmax())

print('Ge LANL2DZ+ECP ROHF; nc=1, nv=%d; orbital irreps:' % (nmo - 3), ' '.join(sym))
print('E(ROHF, Ms=1) = %.6f Eh; energies below are relative to it' % mf.e_tot)
print('Tr(gamma-gamma^2) of ensemble = %.3f' % r['nonidem'])
print('dims: SF %d, union rank %d, even %d, odd %d, even+|00> %d, full CI %d' % (
    len(r['exc']), r['rank'], len(ev['E']), len(od['E']), r['Bc'].shape[1], r['dim']))
for c, t in r['cover'].items():
    print('class %s determinants: SF %d, MRSF %d, total %d' % ((c,) + t))
print('max |<T0|H|CV odd>| = %.6f Eh' % r['t0']['CV'])
Es, Xs = np.linalg.eigh(r['A']); Ps = r['D'] @ Xs; s2s = expv(Ps)
for name, E, X, s2, lab, m in (('SF-CIS', Es, Xs, s2s, np.array(r['cls']), 6),
                               ('MRSF even', ev['E'], ev['X'], ev['s2'], ev['lab'], 7),
                               ('MRSF odd', od['E'], od['X'], od['s2'], od['lab'], 5)):
    print(name + ': E/Eh, degeneracy, <S^2>, weights OO CO OV CV')
    for l in levels(E)[:m]:
        ws = [(X[lab == c][:, l] ** 2).sum() / len(l) for c in ('OO', 'CO', 'OV', 'CV')]
        print('  %9.6f %d %.5f  %.4f %.4f %.4f %.4f' % (E[l[0]], len(l), abs(s2[l].mean()), *ws))
Ef, Pf = np.linalg.eigh(H); lf = levels(Ef); s2f = expv(Pf)
assert Ef[0] < od['E'][0] <= Es[0] + TOL
print('valence full CI: E/Eh, spatial degeneracy, <S^2>')
for l in lf[:5]:
    print('  %9.6f %d %.4f' % (Ef[l[0]], len(l), s2f[l].mean()))
z = [k for k in range(3, nmo) if sym[k] == 'B1u'][0]
m = r['exc'].index((2, z)); d = r['D'][:, m]; k = best(Ps, d); j = r['nn'].index(m)
ke, ko = best(ev['P'], d), best(od['P'], d)
print('open 4p->4pz flip: diagonal A = %.6f Eh, K = %.6f Eh' % (r['A'][m, m], r['K'][j, j]))
print('  SF root %.6f Eh <S^2>=%.4f; MRSF odd %.6f Eh, even %.6f Eh' % (
    Es[k], s2s[k], od['E'][ko], ev['E'][ke]))
assert od['E'][ko] < Es[k] < ev['E'][ke] and 0.5 < s2s[k] < 1.5
for name, gap in (('MRSF 4p->4pz even-odd', ev['E'][ke] - od['E'][ko]),
                  ('MRSF lowest even-lowest odd', ev['E'][0] - od['E'][0]),
                  ('full CI 1D-3P', Ef[lf[1][0]] - Ef[0])):
    print('  %s = %.6f Eh = %.3f eV' % (name, gap, gap * EV))
assert len(lf[0]) == 3 and len(lf[1]) == 5 and s2f[lf[1]].max() < 1e-6
c = r['cv'][0, z]
print('4s->4pz: kappa = %.6f Eh, kappa/2 = %.6f Eh = %.3f eV' % (
    c['kap'], c['kap'] / 2, c['kap'] / 2 * EV))
print('  diagonal E_Q %.6f, E_S %.6f, E_even %.6f, E_odd %.6f Eh' % c['En'])
print('  even function: quintet weight %.5f, singlet weight %.5f' % (
    (c['Q'] @ c['ev']) ** 2, (c['S'] @ c['ev']) ** 2))
ke, ko = best(ev['P'], c['ev']), best(od['P'], c['od'])
re_, ro_ = (np.linalg.norm(S2 @ v - 2 * v) for v in (ev['P'][:, ke], od['P'][:, ko]))
assert abs(ev['E'][ke] - od['E'][ko]) < 1e-8 and abs(re_ - np.sqrt(8)) < 1e-7 and ro_ < 1e-8
print('  MRSF roots: even %.6f Eh, odd %.6f Eh; <S^2> %.4f, %.4f' % (
    ev['E'][ke], od['E'][ko], ev['s2'][ke], od['s2'][ko]))
print('  |(S^2-2)psi|: even %.4f, odd %.4f' % (re_, ro_))
Ec, Xc = np.linalg.eigh(r['Bc'].T @ H @ r['Bc']); Pc = r['Bc'] @ Xc; s2c = expv(Pc)
kq, ks = best(Pc, c['Q']), best(Pc, c['S'])
assert close(s2c[[kq, ks]], [6, 0], 1e-7) and Ec[kq] < ev['E'][ke] < Ec[ks]
print('  with |00>: quintet %.6f Eh (<S^2>=%.4f), singlet %.6f Eh (<S^2>=%.4f)' % (
    Ec[kq], s2c[kq], Ec[ks], s2c[ks]))
print('  singlet shift on adding |00> = %.6f Eh = %.3f eV' % (
    Ec[ks] - ev['E'][ke], (Ec[ks] - ev['E'][ke]) * EV))
for name, v in (('quintet', c['Q']), ('singlet', c['S']), ('triplet', c['od'])):
    wt = [((Pf[:, l].T @ v) ** 2).sum() for l in lf]; l = lf[int(np.argmax(wt))]
    print('  full CI level nearest the %s function: %.6f Eh, degeneracy %d, weight %.3f' % (
        name, Ef[l[0]], len(l), max(wt)))
print('all tests passed')
```

It prints:

```
Ge LANL2DZ+ECP ROHF; nc=1, nv=5; orbital irreps: Ag B2u B3u B1u B3u B2u B1u Ag
E(ROHF, Ms=1) = -3.598142 Eh; energies below are relative to it
Tr(gamma-gamma^2) of ensemble = 1.000
dims: SF 21, union rank 38, even 20, odd 18, even+|00> 25, full CI 784
class CO determinants: SF 1, MRSF 2, total 2
class CV determinants: SF 1, MRSF 2, total 6
class OV determinants: SF 1, MRSF 2, total 2
max |<T0|H|CV odd>| = 0.006758 Eh
SF-CIS: E/Eh, degeneracy, <S^2>, weights OO CO OV CV
  -0.000001 1 2.00000  1.0000 0.0000 0.0000 0.0000
   0.019866 2 1.00000  0.0000 0.0000 1.0000 0.0000
   0.039622 2 0.00050  0.9995 0.0000 0.0005 0.0000
   0.078786 1 0.00209  0.9979 0.0000 0.0021 0.0000
   0.306365 1 2.00000  0.0000 0.0000 0.0000 1.0000
   0.347019 2 1.00104  0.0000 0.9990 0.0000 0.0010
MRSF even: E/Eh, degeneracy, <S^2>, weights OO CO OV CV
   0.039443 2 0.00000  0.9992 0.0000 0.0008 0.0000
   0.039618 2 0.00000  0.0000 0.0000 1.0000 0.0000
   0.078112 1 0.00000  0.9968 0.0000 0.0032 0.0000
   0.306365 1 2.00000  0.0000 0.0000 0.0000 1.0000
   0.416537 1 0.00002  0.0000 0.0000 1.0000 0.0000
   0.424020 2 0.00304  0.0000 0.9985 0.0000 0.0015
   0.468446 2 0.00000  0.0000 0.0000 1.0000 0.0000
MRSF odd: E/Eh, degeneracy, <S^2>, weights OO CO OV CV
  -0.000003 1 2.00000  1.0000 0.0000 0.0000 0.0000
  -0.000000 2 2.00000  0.0000 0.0000 1.0000 0.0000
   0.269988 2 2.00000  0.0000 0.9992 0.0000 0.0008
   0.306365 1 2.00000  0.0000 0.0000 0.0000 1.0000
   0.431497 2 2.00000  0.0000 0.0000 1.0000 0.0000
valence full CI: E/Eh, spatial degeneracy, <S^2>
  -0.017583 3 2.0000
   0.020175 5 0.0000
   0.051286 1 0.0000
   0.105348 1 6.0000
   0.238550 5 2.0000
open 4p->4pz flip: diagonal A = 0.027290 Eh, K = 0.018314 Eh
  SF root 0.019866 Eh <S^2>=1.0000; MRSF odd -0.000000 Eh, even 0.039618 Eh
  MRSF 4p->4pz even-odd = 0.039618 Eh = 1.078 eV
  MRSF lowest even-lowest odd = 0.039446 Eh = 1.073 eV
  full CI 1D-3P = 0.037758 Eh = 1.027 eV
4s->4pz: kappa = 0.190825 Eh, kappa/2 = 0.095412 Eh = 2.596 eV
  diagonal E_Q 0.132413, E_S 0.418650, E_even 0.323238, E_odd 0.323238 Eh
  even function: quintet weight 0.33333, singlet weight 0.66667
  MRSF roots: even 0.306365 Eh, odd 0.306365 Eh; <S^2> 2.0000, 2.0000
  |(S^2-2)psi|: even 2.8284, odd 0.0000
  with |00>: quintet 0.111217 Eh (<S^2>=6.0000), singlet 0.403826 Eh (<S^2>=0.0000)
  singlet shift on adding |00> = 0.097461 Eh = 2.652 eV
  full CI level nearest the quintet function: 0.105348 Eh, degeneracy 1, weight 0.951
  full CI level nearest the singlet function: 0.387746 Eh, degeneracy 5, weight 0.928
  full CI level nearest the triplet function: 0.238550 Eh, degeneracy 5, weight 0.637
all tests passed
```
